\section{Definitions and conventions}

A crystal of volume $V$ has vibrational modes $\lambda=(\mathbf q,s)$, with wavevector $\mathbf q$ and branch $s$. Mode $\lambda$ has angular frequency $\omega_\lambda>0$ and group velocity $\mathbf v_\lambda=\nabla_{\mathbf q}\omega_\lambda$. The uniform translations, which have zero frequency, are left out. The mean number of phonons in the mode, for wave packets near the point $\mathbf r$, is $n_\lambda(\mathbf r)$. In equilibrium at temperature $T$ it is the Bose function
\begin{equation}
n^0_\lambda(T)=\frac{1}{e^{x_\lambda}-1},\qquad x_\lambda=\frac{\hbar\omega_\lambda}{k_BT}.
\end{equation}
A prime on $n^0_\lambda$ denotes a derivative with respect to $T$ at fixed frequency. The heat capacity of one mode and the heat capacity per volume are
\begin{equation}
C_\lambda=\hbar\omega_\lambda\,n^{0\prime}_\lambda(T),\qquad C=\frac1V\sum_\lambda C_\lambda .
\end{equation}
Thus $C_\lambda$ is in J/K and $C$ in J/(m$^3$\,K). The temperature gradient is $\mathbf g=\nabla T$, the heat flux is $\mathbf J$, and $a,b$ label Cartesian components. The conductivity tensor is defined by $J_a=-\sum_b\kappa_{ab}g_b$. The minus sign makes $\kappa$ positive when heat flows towards the cold side.

\section{Assumptions and theorem}

\begin{enumerate}
\item[(A1)] Phonons are wave packets, small compared with the distance over which $T$ varies and with their free path. Their frequencies do not depend on $T$, so $\mathbf q$ is constant between collisions.
\item[(A2)] Collisions drive each mode towards equilibrium at the local temperature, at the rate $-(n_\lambda-n^0_\lambda)/\tau_\lambda$. This is the relaxation-time approximation. Each $\tau_\lambda$ is treated as a constant along the path of a packet, with its value at the temperature $T$ of the point considered.
\item[(A3)] The state is steady, and $\mathbf g$ is uniform over many free paths. The temperature changes little over one free path.
\item[(A4)] Time-reversal symmetry holds: $\omega_s(-\mathbf q)=\omega_s(\mathbf q)$ and $\tau_s(-\mathbf q)=\tau_s(\mathbf q)$.
\end{enumerate}

Differentiating the first equality in (A4) with respect to $\mathbf q$ gives $-\mathbf v_s(-\mathbf q)=\mathbf v_s(\mathbf q)$. Opposite wavevectors therefore have opposite velocities. A sum over modes of an odd power of velocity components, multiplied by functions of $\omega_\lambda$ and $\tau_\lambda$, vanishes in pairs. This is called the pairing rule below.

\paragraph{Theorem.} Under (A1)--(A4), to first order in the gradient,
\begin{equation}
\kappa_{ab}=\frac1V\sum_\lambda C_\lambda v_{\lambda a}v_{\lambda b}\tau_\lambda .
\label{eq:tensor}
\end{equation}
If, further, all modes have the same speed $v$ and relaxation time $\tau$ (a grey solid), and the directions of $\mathbf v_\lambda$ are uniformly distributed at each frequency (isotropy), then
\begin{equation}
\kappa_{ab}=\kappa\,\delta_{ab},\qquad \kappa=\frac13\,C\,v\,l,\qquad l=v\tau .
\label{eq:grey}
\end{equation}

\section{Heat flux and mode heat capacity}

\paragraph{Lemma 1.} The heat flux is
\begin{equation}
\mathbf J=\frac1V\sum_\lambda\hbar\omega_\lambda\mathbf v_\lambda n_\lambda,
\label{eq:flux}
\end{equation}
and it vanishes in equilibrium.

\paragraph{Proof.} Take a small surface of area $A$ normal to $x$. The phonons of mode $\lambda$ have number density $n_\lambda/V$. If $v_{\lambda x}>0$, those that cross in a time $dt$ lie in a slab of volume $Av_{\lambda x}\,dt$ behind the surface. They carry the energy $\hbar\omega_\lambda(n_\lambda/V)Av_{\lambda x}\,dt$. If $v_{\lambda x}<0$, the crossing is in the other direction and the same expression counts it as negative. Division by $A\,dt$ and summation over modes give the $x$ component of \eqref{eq:flux}; the other components follow in the same way. In equilibrium $n_\lambda$ depends on frequency alone, so the pairing rule gives zero. The zero-point energy $\hbar\omega_\lambda/2$ would add a term that vanishes for the same reason.

\paragraph{Lemma 2.} The heat capacity of a mode is
\begin{equation}
C_\lambda=k_B\frac{x_\lambda^2e^{x_\lambda}}{(e^{x_\lambda}-1)^2}.
\label{eq:cmode}
\end{equation}

\paragraph{Proof.} Since $x_\lambda$ is proportional to $1/T$, $dx_\lambda/dT=-x_\lambda/T$. The chain rule gives
\begin{equation}
n^{0\prime}_\lambda=\left[-\frac{e^{x_\lambda}}{(e^{x_\lambda}-1)^2}\right]\left[-\frac{x_\lambda}{T}\right]
=\frac{x_\lambda}{T}\frac{e^{x_\lambda}}{(e^{x_\lambda}-1)^2}.
\end{equation}
Multiplication by $\hbar\omega_\lambda=k_BTx_\lambda$ yields \eqref{eq:cmode}.

For $x_\lambda\ll1$ we have $e^{x_\lambda}-1\simeq x_\lambda$, and $C_\lambda\to k_B$, the classical value. For $x_\lambda\gg1$, $C_\lambda\simeq k_Bx_\lambda^2e^{-x_\lambda}$: the mode is frozen out, and its term $C_\lambda v_{\lambda a}v_{\lambda b}\tau_\lambda$ in \eqref{eq:tensor} carries this exponentially small factor.

\section{The steady distribution}

Between collisions a packet moves with velocity $\mathbf v_\lambda$. The rate of change of $n_\lambda$ seen along its path is $\partial n_\lambda/\partial t+\mathbf v_\lambda\cdot\nabla n_\lambda$, and by (A2) collisions supply this change. In the steady state the time derivative is zero, so
\begin{equation}
\mathbf v_\lambda\cdot\nabla n_\lambda=-\frac{n_\lambda-n^0_\lambda(T(\mathbf r))}{\tau_\lambda}.
\label{eq:bte}
\end{equation}
This is the phonon Boltzmann equation used here. Define the temperature step
\begin{equation}
\delta_\lambda=\tau_\lambda\,\mathbf v_\lambda\cdot\mathbf g,
\end{equation}
which is the temperature change met by the phonon during one relaxation time. It is positive for a phonon moving towards the hot side.

\paragraph{Lemma 3.} Deep inside the sample,
\begin{equation}
n_\lambda=n^0_\lambda(T)-\delta_\lambda n^{0\prime}_\lambda(T)+O(\delta_\lambda^2).
\label{eq:linear}
\end{equation}

\paragraph{Proof.} Follow the path backwards from $\mathbf r$ and put $f(t)=n_\lambda(\mathbf r-\mathbf v_\lambda t)$, where $t$ is the time before arrival. Equation \eqref{eq:bte} gives
\begin{equation}
\frac{df}{dt}=-\mathbf v_\lambda\cdot\nabla n_\lambda
=\frac{f-n^0_\lambda(T-t\,\mathbf v_\lambda\cdot\mathbf g)}{\tau_\lambda}.
\end{equation}
Move $f/\tau_\lambda$ to the left and multiply by $e^{-t/\tau_\lambda}$. The left side becomes a total derivative:
\begin{equation}
\frac{d}{dt}\left(fe^{-t/\tau_\lambda}\right)=-\frac{1}{\tau_\lambda}e^{-t/\tau_\lambda}\,n^0_\lambda(T-t\,\mathbf v_\lambda\cdot\mathbf g).
\end{equation}
Integrate from $t=0$ to $t=U\tau_\lambda$, substitute $u=t/\tau_\lambda$, and solve for $f(0)=n_\lambda(\mathbf r)$:
\begin{equation}
n_\lambda(\mathbf r)=\int_0^Ue^{-u}n^0_\lambda(T-u\delta_\lambda)\,du
+e^{-U}n_\lambda(\mathbf r-U\tau_\lambda\mathbf v_\lambda).
\label{eq:path}
\end{equation}
Choose $U\gg1$, but with $U|\delta_\lambda|\le T/2$, so that every temperature in the integral lies between $T/2$ and $3T/2$. Assumption (A3) permits this choice. The last term is then exponentially small. In the integral use Taylor's formula,
\begin{equation}
n^0_\lambda(T-u\delta_\lambda)=n^0_\lambda(T)-u\delta_\lambda n^{0\prime}_\lambda(T)+\tfrac12u^2\delta_\lambda^2n^{0\prime\prime}_\lambda(T_u),
\end{equation}
with $T_u$ between $T$ and $T-u\delta_\lambda$. The required integrals are
\begin{equation}
\int_0^Ue^{-u}du=1-e^{-U},\qquad \int_0^Uue^{-u}du=1-(1+U)e^{-U}.
\end{equation}
Both tend to 1, with exponentially small corrections. If $M$ bounds $|n^{0\prime\prime}_\lambda|$ in the temperature interval, the last Taylor term contributes at most $\frac12M\delta_\lambda^2\int_0^\infty u^2e^{-u}du=M\delta_\lambda^2$, because the integral is 2. This proves \eqref{eq:linear}, apart from the exponentially small terms.

\paragraph{Remark (meaning).} Equation \eqref{eq:path} says that a phonon carries the occupation set where it was last scattered. The weight $e^{-u}$ is the probability density for a free flight of duration $u\tau_\lambda$, whose mean is $\tau_\lambda$. Phonons moving towards the hot side come from a colder place, so their occupation is below the local equilibrium value. This is the minus sign in \eqref{eq:linear}. The first-order result also follows by replacing $n_\lambda$ with $n^0_\lambda(T(\mathbf r))$ on the left of \eqref{eq:bte}; the path integral shows what that replacement neglects.

\paragraph{Remark (thin samples).} If a surface lies only about one free path away, $U$ cannot be large. The last term of \eqref{eq:path} then brings in the occupation at the surface, and the theorem does not apply. The same warning holds if the gradient changes appreciably within a free path.

\paragraph{Lemma 4.} To first order in $\mathbf g$, the collisions in (A2) conserve energy.

\paragraph{Proof.} The energy removed by collisions per time and volume is, by \eqref{eq:linear},
\begin{equation}
\frac1V\sum_\lambda\hbar\omega_\lambda\frac{n_\lambda-n^0_\lambda}{\tau_\lambda}
=-\frac1V\sum_\lambda C_\lambda\,\mathbf v_\lambda\cdot\mathbf g+O(g^2).
\end{equation}
The first-order sum is odd in velocity and vanishes by the pairing rule.

Energy conservation is needed because collisions exchange energy among phonons but do not destroy it. It is also what gives $T(\mathbf r)$ its meaning as the local temperature. The second-order residue comes from the next term of the expansion of \eqref{eq:path}, $\delta_\lambda^2n^{0\prime\prime}_\lambda$. At fixed $\tau_\lambda$ it equals
\begin{equation}
\frac1V\sum_\lambda\tau_\lambda(\mathbf v_\lambda\cdot\mathbf g)^2\frac{dC_\lambda}{dT}
=\sum_{ab}g_a\frac{d\kappa_{ab}}{dT}g_b ,
\end{equation}
where the right side anticipates \eqref{eq:tensor}. Its origin is simple: if $\kappa$ varies with temperature, a strictly uniform gradient carries a slightly non-uniform flux. In the numerical check this residue grows by a factor of 4.000 when the gradient is doubled, as a second-order term should.

\section{Proof of the theorem}

\paragraph{The tensor formula.} Insert \eqref{eq:linear} in \eqref{eq:flux}. The equilibrium part gives no flux, by Lemma 1. The first-order part gives
\begin{align}
J_a&=-\frac1V\sum_\lambda\hbar\omega_\lambda v_{\lambda a}\,\delta_\lambda\,n^{0\prime}_\lambda\nonumber\\
&=-\frac1V\sum_\lambda\left(\hbar\omega_\lambda n^{0\prime}_\lambda\right)v_{\lambda a}\tau_\lambda\sum_bv_{\lambda b}g_b\nonumber\\
&=-\sum_b\left[\frac1V\sum_\lambda C_\lambda v_{\lambda a}v_{\lambda b}\tau_\lambda\right]g_b .
\end{align}
The second line writes out $\delta_\lambda$, and the third uses the definition of $C_\lambda$. Comparison with $J_a=-\sum_b\kappa_{ab}g_b$ gives \eqref{eq:tensor}.

\paragraph{The grey isotropic solid.} Write $\mathbf v_\lambda=v\,\hat{\mathbf e}_\lambda$ with a unit vector $\hat{\mathbf e}_\lambda$. The common factors leave the sum:
\begin{equation}
\kappa_{ab}=v^2\tau\,\frac1V\sum_\lambda C_\lambda\hat e_{\lambda a}\hat e_{\lambda b}.
\end{equation}
Since $C_\lambda$ depends on frequency alone, and directions are uniform at each frequency, $\hat e_{\lambda a}\hat e_{\lambda b}$ may be replaced by its average over the sphere. Let $\mu$ be the cosine of the angle to $z$ and $\phi$ the azimuth, so that $\hat{\mathbf e}=(\sqrt{1-\mu^2}\cos\phi,\sqrt{1-\mu^2}\sin\phi,\mu)$. The averages are
\begin{align}
\langle\hat e_z^2\rangle&=\frac1{4\pi}\int_0^{2\pi}d\phi\int_{-1}^1\mu^2d\mu=\frac{1}{4\pi}\,2\pi\,\frac23=\frac13,\\
\langle\hat e_x^2\rangle&=\frac1{4\pi}\int_0^{2\pi}\cos^2\phi\,d\phi\int_{-1}^1(1-\mu^2)d\mu=\frac{1}{4\pi}\,\pi\,\frac43=\frac13,
\end{align}
and $\langle\hat e_y^2\rangle$ has the same value because $\sin^2\phi$ also integrates to $\pi$. The mixed averages contain $\int\cos\phi\sin\phi\,d\phi$, $\int\cos\phi\,d\phi$ or $\int\sin\phi\,d\phi$ over a full turn, and are zero. Hence
\begin{equation}
\kappa_{ab}=\frac{\delta_{ab}}3v^2\tau\,\frac1V\sum_\lambda C_\lambda
=\frac{\delta_{ab}}3Cv^2\tau=\frac{\delta_{ab}}3Cvl ,
\end{equation}
which is \eqref{eq:grey} and completes the proof.

\paragraph{Remark (the factor 1/3).} Let the gradient lie along $z$. A phonon at direction cosine $\mu$ crosses a surface normal to $z$ with speed $v\mu$. Its mean flight started where the temperature differed by $-\mu lg$. One cosine comes from the crossing rate and one from the temperature difference, and the average of $\mu^2$ is $1/3$.

\paragraph{Remark (direction of the flux).} From \eqref{eq:tensor},
\begin{equation}
\mathbf J\cdot\mathbf g=-\frac1V\sum_\lambda C_\lambda\tau_\lambda(\mathbf v_\lambda\cdot\mathbf g)^2\le0 ,
\end{equation}
so heat never flows up the gradient in this approximation. It need not flow straight down it. The numerical check includes an anisotropic lattice with one branch, a mesh of $12^3$ wavevectors and $\tau_\lambda\propto\omega_\lambda^{-2}$. For that finite set of modes, in W/(m\,K), $\kappa_{xx}=8.133$, $\kappa_{yy}=5.014$, $\kappa_{zz}=0.784$ and $\kappa_{xy}=1.865$; the other two mixed elements vanish by reflection in $z$. With $\mathbf g$ along $(2,1,-1)$, $-\mathbf J$ is along
\begin{equation}
(2\times8.133+1.865,\;2\times1.865+5.014,\;-0.784)=(18.13,\,8.74,\,-0.78).
\end{equation}
The flux makes an angle of $21.9^\circ$ with $-\mathbf g$.

\section{When the solid is not grey}

\paragraph{Corollary.} Suppose $\kappa_{ab}=\kappa\delta_{ab}$, but speeds and relaxation times differ between modes. With $l_\lambda=v_\lambda\tau_\lambda$ and the heat-capacity average $\langle A\rangle=\sum_\lambda C_\lambda A_\lambda/\sum_\lambda C_\lambda$,
\begin{equation}
\kappa=\frac13C\langle vl\rangle .
\label{eq:nongrey}
\end{equation}

\paragraph{Proof.} Take the trace of \eqref{eq:tensor}. The left side is $3\kappa$. On the right $\sum_av_{\lambda a}^2=v_\lambda^2$, so
\begin{equation}
3\kappa=\frac1V\sum_\lambda C_\lambda v_\lambda^2\tau_\lambda=\frac1V\sum_\lambda C_\lambda v_\lambda l_\lambda=C\langle vl\rangle .
\end{equation}

If the speed alone is common to all modes, it leaves the average and $\kappa=Cv\langle l\rangle/3$. The short formula then holds with the heat-capacity-weighted mean free path. If both quantities vary, expansion of the product of deviations gives
\begin{equation}
\langle vl\rangle=\langle v\rangle\langle l\rangle+\bigl\langle(v-\langle v\rangle)(l-\langle l\rangle)\bigr\rangle ,
\label{eq:cov}
\end{equation}
and the last term is in general not zero. A mean free path deduced from a known $\kappa$ by $l=3\kappa/(C\langle v\rangle)$ is therefore an effective length, $\langle vl\rangle/\langle v\rangle$.

\section{Worked examples}

\paragraph{A grey Debye solid.} Take an insulating model solid with three branches, $\omega=vq$, $v=5000$ m/s, $N/V=5\times10^{28}$ atoms per m$^3$, $\tau=5$ ps and $T=300$ K. Each branch has one mode per atom, inside a sphere of radius $q_D$:
\begin{equation}
\frac{1}{(2\pi)^3}\frac{4\pi q_D^3}{3}=\frac NV
\quad\Rightarrow\quad q_D=\left(6\pi^2\frac NV\right)^{1/3}=1.436\times10^{10}\ \mathrm{m^{-1}} .
\end{equation}
The cutoff frequency is $\omega_D=vq_D=7.18\times10^{13}$ rad/s, and the Debye temperature is $\hbar\omega_D/k_B=548$ K. At the cutoff $x_D=548/300=1.83$, where \eqref{eq:cmode} gives $C_\lambda=0.76\,k_B$. Summing over the sphere, with $4\pi q^2dq/(2\pi)^3=q^2dq/(2\pi^2)$ modes per volume and branch, gives
\begin{equation}
C=3\int_0^{q_D}\frac{q^2}{2\pi^2}\,C_\lambda\,dq=1.762\times10^6\ \mathrm{J/(m^3\,K)} ,
\end{equation}
which is 0.851 of the classical value $3(N/V)k_B$. The mean free path is $l=5000\times5\times10^{-12}$ m $=25$ nm, and
\begin{equation}
\kappa=\frac13(1.762\times10^6)(5000)(25\times10^{-9})=73.4\ \mathrm{W/(m\,K)} .
\end{equation}
If $\tau$ were independent of temperature, $\kappa$ would follow $C$ and level off at high temperature. Any variation of $\tau$ with temperature changes this behaviour.

An explicit sum of \eqref{eq:tensor} over the discrete modes of a non-cubic box gives diagonal elements between 73.4 and 73.5 W/(m\,K). The largest deviation of any tensor element from the grey formula is $6\times10^{-4}$ of $\kappa$.

Now let a plate of this solid, 1 mm thick, have a temperature difference of 10 K. The gradient is $10^4$ K/m and the flux is $73.4\times10^4=7.34\times10^5$ W/m$^2$. Over one free path the temperature changes by $10^4\times25\times10^{-9}=2.5\times10^{-4}$ K, so the linear theory is well justified.

\paragraph{The correction at strictly uniform gradient.} The third-order term in the expansion of \eqref{eq:path} is $-\delta_\lambda^3n^{0\prime\prime\prime}_\lambda$, since $\int_0^\infty u^3e^{-u}du/3!=1$. The second-order term gives no flux, by the pairing rule. For the grey solid $\delta_\lambda=\mu lg$, and $\frac12\int_{-1}^1\mu^4d\mu=\frac15$, so
\begin{equation}
J=-\frac13Cvlg-\frac15\frac{d^2C}{dT^2}v(lg)^3
=-\frac13Cvlg\left[1+\frac{3(lg)^2}{5C}\frac{d^2C}{dT^2}\right].
\end{equation}
The relative correction is quadratic in the gradient. The flux computed without linearization deviates from Fourier's law by $-2.1\times10^{-5}$ for $lg=2$ K and by $-8.5\times10^{-5}$ for $lg=4$ K, a ratio of 4.0. The negative sign means that $C(T)$ curves downwards at 300 K in this model. These numbers test the expansion of \eqref{eq:path} for an imposed uniform gradient, a state that fails to conserve energy at second order (see the text after Lemma 4). They are not the correction in a true steady state. For the grey solid, let $E(T)$ be the equilibrium energy density, so that $dE/dT=C$, and let $e(\mu,z)$ be the energy density of phonons with direction cosine $\mu$, normalized to equal $E$ in equilibrium. Multiplying \eqref{eq:bte} by $\hbar\omega_\lambda\tau$ and summing over the modes with that $\mu$ gives $\mu l\,\partial e/\partial z=-[e-E(T(z))]$. If $E(T(z))$, rather than $T$, is linear in $z$, this is solved by $e=E-\mu l\,dE/dz$. Its average over $\mu$ equals $E$, so the collisions conserve energy exactly. The flux is $J=\frac12\int_{-1}^1v\mu\,e\,d\mu=-\frac13vl\,dE/dz=-\frac13Cvl\,dT/dz$, with no correction at any order.

\paragraph{Two groups of modes.} Keep the atom density but use the classical heat capacity, $C=2.071\times10^6$ J/(m$^3$\,K). Let two thirds of it belong to modes with $v=4000$ m/s and $\tau=8$ ps, so $l=32$ nm. The remaining third has $v=7000$ m/s and $\tau=2$ ps, so $l=14$ nm. Directions are isotropic in each group. Then
\begin{equation}
\langle vl\rangle=\tfrac23(4000)(32\times10^{-9})+\tfrac13(7000)(14\times10^{-9})=1.18\times10^{-4}\ \mathrm{m^2/s},
\end{equation}
and \eqref{eq:nongrey} gives $\kappa=81.5$ W/(m\,K). The flux computed without linearization gives the same value to this accuracy. The separate averages are $\langle v\rangle=5000$ m/s and $\langle l\rangle=26$ nm. Their product is $1.30\times10^{-4}$ m$^2$/s, which would give 89.7 W/(m\,K), too high by 10\% of the correct value. The faster phonons have the shorter free path here, so the last term of \eqref{eq:cov} is negative.

\section{Limits of the relaxation-time approximation}

The proof takes (A2) as given, and this assumption has a physical cost. Multiplying the collision rate by $\hbar\mathbf q$ and summing over modes gives the rate of change of total crystal momentum,
\begin{equation}
-\sum_\lambda\hbar\mathbf q\,\frac{n_\lambda-n^0_\lambda}{\tau_\lambda} .
\end{equation}
By \eqref{eq:linear} this equals $\sum_\lambda\hbar\mathbf q\,(\mathbf v_\lambda\cdot\mathbf g)\,n^{0\prime}_\lambda$ to first order. Both $\mathbf q$ and $\mathbf v_\lambda$ are odd, so the pairing rule does not remove it. In the Debye solid, where $\mathbf v_\lambda$ is parallel to $\mathbf q$, it is a non-zero vector along $\mathbf g$. The approximation therefore lets every kind of collision destroy crystal momentum. Collisions that conserve it cannot do so, and where they dominate, a single relaxation time per mode misrepresents the return to equilibrium. The full collision operator, which couples the modes, is then needed.

The formula also counts lattice heat alone. In a metal the electrons carry heat as well, and their contribution must be added.

\section*{Computed values}
The Python program itself is not reproduced here. It printed:
\begin{verbatim}
GREY DEBYE SOLID
temperature = 300 K
speed = 5000 m/s
relaxation time = 5.0 ps
atom density = 5.00e+28 m^-3
Debye wavevector = 1.4360e+10 m^-1
Debye angular frequency = 7.1798e+13 rad/s
Debye temperature = 548.4 K
x at Debye cutoff = 1.8280
C_mode/kB at Debye cutoff = 0.7625
heat capacity C = 1.7624e+06 J/(m^3 K)
classical limit 3 n kB = 2.0710e+06 J/(m^3 K)
C / classical limit = 0.8510
mean free path = 25.0 nm
kappa = C v l/3 = 73.432 W/(m K)
EXPLICIT MODE SUM IN A BOX
wavevectors counted = 200064
kappa xx, yy, zz = 73.474, 73.447, 73.436 W/(m K)
largest relative tensor error = 5.84e-04
PLATE
thickness = 1.0 mm
temperature difference = 10.0 K
gradient magnitude = 1.00e+04 K/m
heat flux magnitude = 7.3432e+05 W/m^2
temperature change over one free path = 2.50e-04 K
FULL FLUX AGAINST FOURIER'S LAW, GREY SOLID
relative deviation, 2 K per free path = -2.124e-05
relative deviation, 4 K per free path = -8.507e-05
ratio of deviations = 4.005
ANISOTROPIC LATTICE
kappa xx = 8.133 W/(m K)
kappa yy = 5.014 W/(m K)
kappa zz = 0.784 W/(m K)
kappa xy = 1.865 W/(m K)
largest relative flux error = 3.86e-08
angle between flux and -grad T = 21.88 degrees
energy residue ratio on doubling gradient = 4.0000
TWO GROUPS OF MODES, CLASSICAL HEAT CAPACITY
group 1: share 0.6667, v 4000 m/s, tau 8.0 ps, l 32.0 nm
group 2: share 0.3333, v 7000 m/s, tau 2.0 ps, l 14.0 nm
mean speed = 5000.0 m/s
mean free path, averaged = 26.00 nm
kappa from C <v l>/3 = 81.458 W/(m K)
kappa from full flux = 81.454 W/(m K)
C <v><l>/3 = 89.742 W/(m K)
excess of product of averages = 10.17 percent
checks complete
\end{verbatim}
